# Tunnelling mass of silicon's six valleys along the 111 direction

## Problem

Silicon's conduction band has six valleys, one on each half of the three cube axes. Near its minimum each valley is an ellipsoid with mass $m_l=0.916$ along its own axis and $m_t=0.19$ in the two directions across it, in units of the free-electron mass. A planar metal contact lies on a (111) face, and electrons tunnel along $\mathbf n=(1,1,1)/\sqrt3$, which is tilted with respect to every valley axis.

(a) Write the mass tensor of one valley in axes fitted to the interface, and invert it.

(b) Decide which mass governs the decay of the wave in a barrier $V(z)$ that depends on the distance $z$ along $\mathbf n$ alone. Find its value for each of the six valleys.

(c) Explain what the component $M_{nn}$ of the mass tensor itself describes.

(d) Estimate the transmission of a contact with barrier height 0.65 eV on n-silicon doped to $10^{20}$ cm$^{-3}$, with relative permittivity 11.7, at 300 K. These are rough values for a nickel-silicide-like contact. Size the main effects left out of the estimate.

The algebra is in atomic units ($\hbar=m_e=e=1$). Assume parabolic valleys, no mixing between valleys, and an interface uniform in its own plane.

## Solution

### (a) The tilted tensor and its inverse

Let $\mathbf e$ be the unit vector along the valley axis. The mass tensor is

$$M=m_t\,I+(m_l-m_t)\,\mathbf e\mathbf e^{T},$$

since it gives $m_l$ when acting on $\mathbf e$ and $m_t$ when acting on any vector across $\mathbf e$. The kinetic energy, with $\mathbf k$ measured from the valley minimum, is $\tfrac12\mathbf k^TW\mathbf k$ with $W=M^{-1}$.

Choose $\mathbf t$ in the interface so that $\mathbf e$ lies in the plane of $\mathbf n$ and $\mathbf t$, and $\mathbf s$ perpendicular to both. Then

$$\mathbf e=\cos\theta\,\mathbf n+\sin\theta\,\mathbf t,\qquad \cos^2\theta=\tfrac13,\quad \sin^2\theta=\tfrac23 .$$

For a valley on the negative half of an axis, use $-\mathbf e$ instead; $M$ contains $\mathbf e$ twice and does not change. The components are

$$M_{nn}=m_l\cos^2\theta+m_t\sin^2\theta=\frac{0.916+0.380}{3}=0.432,$$

$$M_{tt}=m_l\sin^2\theta+m_t\cos^2\theta=\frac{1.832+0.190}{3}=0.674,$$

$$M_{nt}=(m_l-m_t)\sin\theta\cos\theta=0.726\times\frac{\sqrt2}{3}=0.342 .$$

The direction $\mathbf s$ is across the valley axis, so $M_{ss}=m_t$, and it does not couple to the other two.

The $(n,t)$ block is a rotated version of $\mathrm{diag}(m_l,m_t)$. Rotation preserves the determinant, so

$$M_{nn}M_{tt}-M_{nt}^2=m_lm_t=0.174 .$$

The inverse of a symmetric two-by-two matrix exchanges the diagonal elements, reverses the sign of the off-diagonal one, and divides by the determinant:

$$W_{nn}=\frac{M_{tt}}{m_lm_t}=3.873,\qquad W_{tt}=\frac{M_{nn}}{m_lm_t},\qquad W_{nt}=-\frac{M_{nt}}{m_lm_t}=-1.966 .$$

Because of the off-diagonal element, $1/W_{nn}$ and $M_{nn}$ are different masses.

### (b) Which mass controls the decay

The barrier does not vary in the plane of the interface. The in-plane momentum $(k_t,k_s)$ is therefore conserved, and it is real because the wave must stay bounded in both directions along the plane. The momentum $k_n$ is free to become complex. Collect the kinetic energy in powers of $k_n$:

$$\tfrac12\left(W_{nn}k_n^2+2b\,k_n+c\right),\qquad b=W_{nt}k_t,\qquad c=W_{tt}k_t^2+\frac{k_s^2}{m_t}.$$

With $k_n\to-i\,d/dz$, the envelope $\psi(z)$ obeys

$$-\tfrac12W_{nn}\psi''-ib\,\psi'+\tfrac12c\,\psi+V(z)\psi=E\psi .$$

The first-derivative term can be removed for any $V(z)$. Put $\psi=e^{-i\beta z}\varphi$ with $\beta=b/W_{nn}$. Then

$$\psi'=e^{-i\beta z}(\varphi'-i\beta\varphi),\qquad \psi''=e^{-i\beta z}(\varphi''-2i\beta\varphi'-\beta^2\varphi).$$

The terms in $\varphi'$ are $iW_{nn}\beta\varphi'-ib\varphi'=0$. The extra terms in $\varphi$ are

$$\tfrac12W_{nn}\beta^2-b\beta=\frac{b^2}{2W_{nn}}-\frac{b^2}{W_{nn}}=-\frac{b^2}{2W_{nn}} .$$

What remains is an ordinary one-dimensional equation,

$$-\tfrac12W_{nn}\varphi''+V(z)\varphi=(E-E_\parallel)\varphi,\qquad E_\parallel=\tfrac12\left(c-\frac{b^2}{W_{nn}}\right).$$

The factor $e^{-i\beta z}$ has modulus one, so the tilt of the ellipsoid adds a phase and no decay. The mass in the equation for $\varphi$ is

$$m_{\rm tun}=\frac1{W_{nn}}=\frac{m_lm_t}{M_{tt}}=\frac{3m_lm_t}{2m_l+m_t}=\frac{0.5221}{2.022}=0.258 .$$

The energy $E_\parallel$ follows from the block elements:

$$W_{tt}-\frac{W_{nt}^2}{W_{nn}}=\frac1{m_lm_t}\left(M_{nn}-\frac{M_{nt}^2}{M_{tt}}\right)=\frac1{m_lm_t}\,\frac{m_lm_t}{M_{tt}}=\frac1{M_{tt}},$$

$$E_\parallel=\frac{k_t^2}{2M_{tt}}+\frac{k_s^2}{2m_t}\ge0 .$$

Where $V$ is constant and above $E-E_\parallel$, the two solutions have

$$k_n=-\frac b{W_{nn}}\pm i\kappa,\qquad \kappa^2=2m_{\rm tun}(V-E+E_\parallel).$$

The velocity along $\mathbf n$ is $W_{nn}k_n+b$, and the real part of $k_n$ is the value that makes its real part zero. At given $E$, the decay is slowest at $k_t=k_s=0$, where $\kappa=\sqrt{2m_{\rm tun}(V-E)}$.

**All six valleys.** Inverting $M$ along its principal axes gives $W=I/m_t+(1/m_l-1/m_t)\mathbf e\mathbf e^T$, so for any tunnelling direction

$$\frac1{m_{\rm tun}}=\frac1{m_t}+(\mathbf e\cdot\mathbf n)^2\left(\frac1{m_l}-\frac1{m_t}\right).$$

For the 111 direction $(\mathbf e\cdot\mathbf n)^2=1/3$ for every valley, and all six have the mass 0.258. The three values of $(\mathbf e\cdot\mathbf n)^2$, one per cube axis, add up to one. Since $m_l\ne m_t$, the six masses are equal only when each value is $1/3$, that is, for directions of the 111 type. Along 100, by contrast, two valleys have mass 0.916 and four have 0.19.

A direct numerical integration of the wave equation confirms the result. For a rectangular barrier 0.65 eV high and an electron at 0.10 eV with no in-plane momentum, the fall of transmission between thicknesses of 4 and 5 nm gives 0.2582 for each valley. With in-plane components of 0.3 and 0.2 nm$^{-1}$, so that the cross term acts, the decay constant agrees with the formula for $\kappa$ to one part in $10^5$.

**Two limits.** If $m_l=m_t=m$, the formula gives $m$, as it must. If $m_l\to\infty$, it gives $3m_t/2=0.285$, which is finite: inverse masses add, and the light directions still allow motion along $\mathbf n$. The true value is already close to this limit, so the tunnelling mass depends weakly on $m_l$.

### (c) The meaning of $M_{nn}$

The velocity is $\mathbf v=W\mathbf k$, hence $\mathbf k=M\mathbf v$, and the kinetic energy is $\tfrac12\mathbf v^TM\mathbf v$. If the velocity is held along $\mathbf n$, this becomes $\tfrac12M_{nn}v^2$. The mass 0.432 therefore belongs to motion with no sideways velocity. Such motion needs the in-plane momentum $k_t=M_{nt}v$, which changes with $v$. In tunnelling through a planar barrier the in-plane momentum is fixed, while the sideways velocity is not constrained. The two conditions differ whenever $M_{nt}\ne0$.

### (d) A heavily doped contact

**Barrier shape.** Treat the ionized donors, of density $N$, as a uniform charge, and let $\varepsilon$ be the absolute permittivity. The electron's potential energy obeys $V''=N/\varepsilon$. With $V=V'=0$ at the depletion edge $z=w$ and $V(0)=U$,

$$V(z)=U\left(1-\frac zw\right)^2,\qquad w=\sqrt{\frac{2\varepsilon U}{N}} .$$

In the simplest model the band bending $U$ equals the barrier height, 0.65 eV. In practical units the vacuum permittivity is 0.05526 $e$/(V nm), and $N=0.1$ nm$^{-3}$, so

$$w=\sqrt{\frac{2\times11.7\times0.05526\times0.65}{0.1}}\ \text{nm}=2.90\ \text{nm}\quad(29.0\ \text{Å}).$$

The field at the metal is $2U/w$ divided by the electron charge, or 4.48 MV/cm. This is more than ten times the avalanche field of lightly doped silicon, but the whole potential drop, 0.65 V, is smaller than the band gap, so an unbiased contact does not break down.

**Exponent.** In the WKB approximation the transmission is $e^{-S}$, with $S=2\int\kappa\,dz$ over the forbidden region. For an electron at the band bottom, $\kappa=\sqrt{2m_{\rm tun}U}\,(1-z/w)$, whose integral is half its initial value times $w$. Hence

$$S=\sqrt{2m_{\rm tun}U}\,w=2U\sqrt{\frac{m_{\rm tun}\varepsilon}{N}}=\frac U{E_{00}},\qquad E_{00}=\frac12\sqrt{\frac N{m_{\rm tun}\varepsilon}} .$$

Here $E_{00}=0.1068$ eV, about four times the thermal energy of 0.0259 eV, which favours tunnelling well below the barrier top. The exponent is $S=0.65/0.1068=6.09$ and $e^{-S}=2.3\times10^{-3}$. At the band bottom itself the outgoing velocity vanishes, so this number measures the attenuation in the barrier and is not a complete transmission probability.

**Effect of the mass.** At fixed barrier, $S\propto\sqrt m$. Using $M_{nn}$ would multiply the exponent by $\sqrt{0.432/0.258}=1.29$, giving 7.87 and a transmission of $3.8\times10^{-4}$, too small by a factor of 6. For a 100 contact with the same barrier, the four light valleys give $5.4\times10^{-3}$ and the two heavy ones $1.1\times10^{-5}$. If the metal has states at the in-plane momentum of the light valleys, a condition discussed below, these valleys carry nearly all the transmission. Along 111 the six valleys have the same exponent.

**Degeneracy.** At this doping the Fermi level lies inside the band. Six ellipsoids with two spin states, filled to $E_F$, hold

$$N=\frac{12}{(2\pi)^3}\,\frac{4\pi}3(2E_F)^{3/2}\sqrt{m_lm_t^2}=\frac{6(2E_F)^{3/2}\sqrt{m_lm_t^2}}{3\pi^2},$$

which gives $E_F=0.074$ eV at zero temperature. The bending becomes $U=0.65+0.074=0.724$ eV, and the relevant electron is at $E=E_F$. Its exponent, with $x=1-z/w$, is

$$S=2\sqrt{2m_{\rm tun}}\,w\int_{\sqrt{E/U}}^1\sqrt{Ux^2-E}\;dx .$$

Substitute $x=\sqrt{E/U}\cosh u$, so that the integrand becomes $(E/\sqrt U)\sinh^2u\,du$, with upper limit $u_1=\operatorname{arcosh}\sqrt{U/E}$. Since $\int_0^{u_1}\sinh^2u\,du=\tfrac12(\sinh u_1\cosh u_1-u_1)$ and $\sinh u_1\cosh u_1=\sqrt{U(U-E)}/E$,

$$S=\frac{\sqrt{U(U-E)}-E\operatorname{arcosh}\sqrt{U/E}}{E_{00}}=\frac{0.686-0.134}{0.1068}=5.17 .$$

The transmission rises by a factor of 2.5 over the simple estimate. This assumes full depletion down to the band bottom. In fact electrons remain where the band lies below $E_F$, and they cancel part of the donor charge. Including them in the zero-temperature Thomas-Fermi approximation makes the barrier slightly thicker and lowers the factor to 1.9. At 300 K the chemical potential falls to 0.065 eV, and for an electron at that energy the factors are 2.3 with full depletion and 1.5 with Thomas-Fermi screening.

**Image force and band curvature.** An electron at distance $z$ from an ideal metal is attracted by its image at distance $2z$ with force $1/[4\pi\varepsilon(2z)^2]$. Integration from infinity gives the energy $-1/(16\pi\varepsilon z)$. Added to the simple barrier, with the static permittivity, it raises the transmission by a factor of 2.7.

Deep in the gap the parabolic law also fails. A two-band interpolation replaces $V-E$ in $\kappa^2$ by $(V-E)[1-(V-E)/E_g]$, so that the decay vanishes at both band edges. With silicon's fundamental gap, roughly $E_g=1.1$ eV, this gives a factor of 2.8. That is an overestimate: the top of the valence band lies at the zone centre, while tunnelling conserves the valley's in-plane momentum, at which the gap is wider. Local empirical pseudopotentials put the gap there at 2.0 to 2.3 eV, depending on the parameter set, and the interpolation then gives a factor of 1.7 to 1.6. The interpolation is itself only a rough shape. The complex band of the same pseudopotentials has $\kappa^2$ at 0.91 of the parabolic value 0.1 eV below the band edge and about 0.69 of it 0.6 eV below, which gives a factor of 1.9 to 2.0.

Degeneracy, image force and band curvature together give $S=3.78$ and a transmission of $2.3\times10^{-2}$, ten times the simple value. The separate factors multiply to about 18, so they cannot be treated as independent. The combined value uses full depletion and the 1.1 eV gap, so it is on the high side. With the remaining electrons included at zero temperature, the factor of ten becomes 8.1 for that gap, about 6.9 with the pseudopotential decay constant, and 4.5 with no band curvature at all. In this combined model $S$ is still proportional to $\sqrt m$, and using 0.432 would lower the transmission by $e^{0.29\times3.78}\approx3$. The cost of the wrong mass thus depends on the barrier.

**Wave matching and temperature.** For the degenerate parabolic barrier, a full wave calculation at $E_F$ gives 1.5 times the WKB value. It assumes a model metal with silicon's mass tensor and a band floor 5 eV below silicon's band bottom; floors 2 and 10 eV below give factors of 2.1 and 1.1, so the result depends strongly on the metal. Averaging the WKB transmission at zero in-plane momentum over energy, with the negative derivative of the Fermi function at 300 K as weight and $E_F$ held at its zero-temperature value, gives 1.25 times the value at $E_F$; with the 300 K chemical potential the average is 1.17 times that same value.

**The metal must supply the in-plane momentum.** The momentum in $E_\parallel$ is measured from the valley minimum, which is itself far from the zone centre. With the minimum at roughly 0.85 of the way to the zone boundary X, and a lattice constant $a$ of roughly 0.543 nm, its component in the (111) plane is

$$0.85\times\frac{2\pi}a\times\sqrt{\tfrac23}=8.03\ \text{nm}^{-1}.$$

A free-electron metal needs 2.46 eV of kinetic energy for this in-plane motion alone. If a metal has no states at that momentum and energy, an ideal interface blocks the valley, whatever its tunnelling mass. Disorder, or a periodic interface that supplies momentum, relaxes this condition.

**Comparison with real contacts.** The barrier and doping chosen are in the range of heavily doped silicide contacts, although silicon transistors are usually built on (100) wafers, where the 100 masses are the relevant ones for a contact on the wafer surface. The assumption most clearly broken is the uniform donor charge. The mean donor spacing is 2.15 nm and the barrier is 2.90 nm thick, so an electron crosses little more than one spacing. The local barrier must then vary from place to place, and thin spots are favoured exponentially; the size of this effect is not estimated here. The computed transmission is therefore an order-of-magnitude figure. The mass 0.258 does not depend on the barrier's shape, but it does require parabolic valleys and conserved in-plane momentum. The numerical output below lists the main values.

## Computed results

```
principal masses ml, mt: 0.916, 0.190 m_e
tensor M_nn, M_tt, M_nt: 0.4320, 0.6740, 0.3422 m_e
third-direction mass: 0.1900 m_e
block determinant ml*mt: 0.17404 m_e^2
inverse W_nn, W_nt: 3.8727, -1.9664 1/m_e
tunnelling mass along 111: 0.2582 m_e
masses from wave decay, six valleys (m_e): 0.2582 0.2582 0.2582 0.2582 0.2582 0.2582
mass for velocity held along n: 0.4320 m_e
barrier height (rough): 0.65 eV
doping (rough): 1.0e+20 cm^-3
relative permittivity (rough): 11.7
temperature: 300 K; kT: 0.0259 eV
depletion width: 2.899 nm = 28.99 angstrom
peak field: 4.48 MV/cm
E00: 0.1068 eV
WKB exponent, mass along 111: 6.085
WKB transmission, mass along 111: 2.276e-03
exponent and transmission, wrong mass: 7.871, 3.817e-04
transmission ratio right/wrong mass: 5.96
100 contact, four light valleys: exponent 5.220, transmission 5.408e-03
100 contact, two heavy valleys: exponent 11.461, transmission 1.053e-05
Fermi energy above band bottom at 0 K: 0.0741 eV
band bending with degeneracy: 0.7241 eV; width 3.060 nm
degeneracy: exponent 5.169, factor 2.50
image force: exponent 5.110, factor 2.65
gap used for nonparabolicity (rough): 1.1 eV
nonparabolicity: exponent 5.069, factor 2.76
these three together: exponent 3.776, transmission 2.292e-02, factor 10.07
model metal floor from silicon band bottom: -5.0 eV
wave transmission at Fermi energy: 8.716e-03
wave/WKB transmission at Fermi energy: 1.532
thermal average / value at Fermi energy: 1.249
mean dopant spacing: 2.15 nm
valley position (rough): 0.85 of Gamma-X; lattice constant (rough) 0.543 nm
valley momentum across 111: 8.03 1/nm
free-electron metal energy at that momentum: 2.46 eV
largest exponent shift on doubling mesh: 3.8e-07
relative wave shift, tolerance 1e-7 to 1e-10: 3.9e-08
```
